# The polarization quantum of a cubic perovskite and safe branch tracking: a program that tests the result

```python
"""
Result under test: in a cubic cell of edge a, polarization is defined modulo
P_q = e/a^2. Nearest-branch tracking along a path 0 <= lam <= 1 is safe if
    L * step + 2*eps < P_q/2,
where L = max |dP/dlam| and eps bounds the error of one evaluation of P.
For one moving ion of effective charge Z*, with eps = 0, this means that the
displacement step must be smaller than a/(2 Z*).

Tests: explicit point-charge dipoles give the quantum; a two-site quantum
chain gives P from Berry phases (with branches) and, independently, from the
adiabatic current (without branches). All polarizations are in C/m^2.
"""
import math
import numpy as np
from scipy.constants import e, angstrom
from scipy.integrate import cumulative_trapezoid

rng = np.random.default_rng(4)
a = 4.0 * angstrom
quantum = e / a**2
half = quantum / 2
p_rough = 0.26       # rough measured size for BaTiO3, an input
eps = 0.02           # chosen error bound of one evaluation
shape = 2.0          # chosen ratio of largest to mean rate
z_eff = 8.0          # chosen round effective charge


def fold(x, q=quantum):
    """Representative of x modulo q that has the smallest size."""
    return x - q * np.round(x / q)


def track(samples):
    """Total change found by folding each difference of successive samples."""
    return float(np.sum(fold(np.diff(samples))))


def steps_needed(max_rate, error):
    """Smallest integer number of equal steps satisfying the strict bound."""
    return math.floor(max_rate / (half - 2 * error)) + 1


# ---- 1. Quantum from explicit dipoles with different cell boundaries ----
def dipole_jumps(charge_a, charge_b):
    """Integer differences of P_z, in e/a^2, as the cell boundary is moved."""
    charges = np.array([charge_a, charge_b, -2, -2, -2]) * e
    heights = np.array([0.0, 0.52, -0.013, 0.487, 0.487])
    values = []
    for boundary in np.linspace(0.0011, 1.0011, 1000, endpoint=False):
        positions = ((heights - boundary) % 1.0) * a
        values.append(np.dot(charges, positions) / a**3)
    jumps = (np.array(values) - values[0]) / quantum
    assert np.max(np.abs(jumps - np.round(jumps))) < 1e-9
    return sorted(set(int(j) for j in np.round(jumps)))


jumps_even = dipole_jumps(2, 4)
jumps_odd = dipole_jumps(1, 5)
gcd_even = math.gcd(*jumps_even)
gcd_odd = math.gcd(*jumps_odd)
assert gcd_even == 2 and gcd_odd == 1

# ---- 2. Size comparison and the reversal trap ----
reversal = 2 * p_rough
reversal_folded = float(fold(reversal))
reversal_paired = float(fold(reversal, 2 * quantum))
assert abs(fold(p_rough) - p_rough) < 1e-12
assert reversal > half and reversal_folded < 0
assert abs(reversal_paired - reversal) < 1e-12

# ---- 3. Displacement step: explicit dipole of a moving charge ----
u_limit = a / (2 * z_eff)
u_rough = p_rough * a**3 / (e * z_eff)
for factor, should_work in ((0.98, True), (1.02, False)):
    places = np.arange(6) * factor * u_limit
    p_places = z_eff * e * places / a**3
    branch_data = p_places + quantum * rng.integers(-3, 4, size=6)
    works = abs(track(branch_data) - (p_places[-1] - p_places[0])) < 1e-9
    assert works == should_work

# ---- 4. Step numbers for an uneven path, P = change * lam^2 ----
n_polar = steps_needed(shape * p_rough, eps)
n_reversal = steps_needed(shape * reversal, eps)
for change, number in ((p_rough, n_polar), (reversal, n_reversal)):
    exact_path = change * np.linspace(0, 1, number + 1)**2
    for _ in range(300):
        noisy = exact_path + eps * rng.choice([-1, 1], size=number + 1)
        noisy = noisy + quantum * rng.integers(-3, 4, size=number + 1)
        assert abs(track(noisy) - change) <= 2 * eps + 1e-9

# ---- 5. Two-site chain: sites at 0 and a/2, one electron per cell ----
hop, alternation, site_energy = 1.0, 0.6, 0.6       # eV
nk = 400
k = 2 * np.pi * np.arange(nk) / nk                 # wave number times a


def hamiltonian(lam):
    """H(k) and dH/dk; the path angle runs from 0 to 3 pi/2 as lam^2."""
    theta = 1.5 * np.pi * lam**2
    d = alternation * np.cos(theta)
    s = site_energy * np.sin(theta)
    right = (hop + d) * np.exp(0.5j * k)
    left = (hop - d) * np.exp(-0.5j * k)
    h = np.zeros((nk, 2, 2), complex)
    dh = np.zeros_like(h)
    h[:, 0, 0], h[:, 1, 1] = s, -s
    h[:, 0, 1] = right + left
    h[:, 1, 0] = np.conj(h[:, 0, 1])
    dh[:, 0, 1] = 0.5j * (right - left)
    dh[:, 1, 0] = np.conj(dh[:, 0, 1])
    return h, dh


def berry_polarization(lam):
    """Electronic P from the discrete Berry phase, on its principal branch."""
    _, vectors = np.linalg.eigh(hamiltonian(lam)[0])
    u = vectors[:, :, 0]
    closing = u[0] * np.array([1.0, -1.0])          # exp(-i 2 pi x/a)
    following = np.vstack([u[1:], closing])
    overlaps = np.sum(np.conj(u) * following, axis=1)
    phase = -np.angle(np.prod(overlaps))
    return -quantum * phase / (2 * np.pi)


def current_rate(lam, h_step=1e-5):
    """dP/dlam from perturbation theory, and the smallest gap at this lam."""
    h, dh_k = hamiltonian(lam)
    dh_lam = (hamiltonian(lam + h_step)[0]
              - hamiltonian(lam - h_step)[0]) / (2 * h_step)
    energy, vectors = np.linalg.eigh(h)
    v, c = vectors[:, :, 0], vectors[:, :, 1]
    m_lam = np.einsum('ki,kij,kj->k', v.conj(), dh_lam, c)
    m_k = np.einsum('ki,kij,kj->k', c.conj(), dh_k, v)
    gap = energy[:, 1] - energy[:, 0]
    phase_rate = -2 * np.sum(np.imag(m_lam * m_k) / gap**2) * 2 * np.pi / nk
    return -quantum * phase_rate / (2 * np.pi), gap.min()


lam_grid = np.linspace(0, 1, 801)
rate_data = np.array([current_rate(x) for x in lam_grid])
rates, min_gap = rate_data[:, 0], rate_data[:, 1].min()
p_current = cumulative_trapezoid(rates, lam_grid, initial=0)
true_change = p_current[-1]
max_rate = np.max(np.abs(rates))
assert min_gap > 0.5
assert abs(true_change + 0.75 * quantum) < 1e-4

# Compare the whole followed Berry-phase curve with the current integral.
fine = np.array([berry_polarization(x) for x in lam_grid[::20]])
followed = np.concatenate([[0], np.cumsum(fold(np.diff(fine)))])
curve_error = np.max(np.abs(followed - p_current[::20]))
assert curve_error < 2e-4


def chain_samples(number):
    return np.array([berry_polarization(x)
                     for x in np.linspace(0, 1, number + 1)])


n_mean = steps_needed(abs(true_change), 0.0)
n_safe = steps_needed(max_rate, 0.0)
n_error = steps_needed(max_rate, eps)
results = {n: track(chain_samples(n)) for n in range(1, 41)}
assert n_mean == 2 and n_safe > n_mean
for n in (1, n_mean):
    assert abs(results[n] - true_change - quantum) < 1e-3
for n in range(n_safe, 41):
    assert abs(results[n] - true_change) < 1e-3

clean = chain_samples(n_error)
worst = 0.0
for _ in range(500):
    noisy = clean + eps * rng.choice([-1, 1], size=n_error + 1)
    worst = max(worst, abs(track(noisy) - true_change))
assert worst <= 2 * eps + 1e-3

# ---- Printed numbers ----
print(f"cell edge a = {a / angstrom:.1f} angstrom")
print(f"quantum e/a^2 = {quantum:.4f} C/m^2")
print(f"half quantum = {half:.4f} C/m^2")
print(f"paired-electron quantum 2e/a^2 = {2 * quantum:.4f} C/m^2")
print(f"rough BaTiO3 polarization (input) = {p_rough:.2f} C/m^2")
print(f"ratio to e/a^2 = {p_rough / quantum:.3f}")
print(f"ratio to half quantum = {p_rough / half:.3f}")
print(f"full reversal = {reversal:.2f} C/m^2")
print(f"reversal folded modulo e/a^2 = {reversal_folded:.4f} C/m^2")
print(f"reversal folded modulo 2e/a^2 = {reversal_paired:.4f} C/m^2")
print(f"P_z minus first value, charges +2 +4 -2: {jumps_even} e/a^2")
print(f"P_z minus first value, charges +1 +5 -2: {jumps_odd} e/a^2")
print(f"common divisors of these differences = {gcd_even} and {gcd_odd}")
print(f"chosen effective charge Z* = {z_eff:.1f}")
print(f"displacement step limit = {u_limit / angstrom:.4f} angstrom")
print(f"displacement for rough P = {u_rough / angstrom:.4f} angstrom")
print(f"chosen error bound eps = {eps:.2f} C/m^2")
print(f"allowed true step with eps = {half - 2 * eps:.4f} C/m^2")
print(f"chosen max/mean rate s = {shape:.1f}")
print(f"bound on N, centre to polar = "
      f"{shape * p_rough / (half - 2 * eps):.3f}")
print(f"safe steps, centre to polar = {n_polar}")
print(f"bound on N, reversal = {shape * reversal / (half - 2 * eps):.3f}")
print(f"safe steps, reversal = {n_reversal}")
print(f"chain mean hopping = {hop:.1f} eV")
print(f"chain hopping alternation amplitude = {alternation:.1f} eV")
print(f"chain site-energy amplitude = {site_energy:.1f} eV")
print(f"chain smallest gap on path = {min_gap:.3f} eV")
print(f"chain true change from current = {true_change:.4f} C/m^2")
print(f"chain true change / quantum = {true_change / quantum:.4f}")
print(f"chain change at lam = 0.5 = {p_current[400]:.4f} C/m^2")
print(f"chain change from lam 0.5 to 1 = "
      f"{true_change - p_current[400]:.4f} C/m^2")
print(f"chain largest rate L = {max_rate:.4f} C/m^2 per unit lam")
print(f"chain max/mean rate = {max_rate / abs(true_change):.3f}")
print(f"chain largest safe lam step, eps = 0: {half / max_rate:.4f}")
print(f"steps from mean rate = {n_mean}")
print(f"steps from maximum rate = {n_safe}")
print(f"steps from maximum rate with eps = {n_error}")
for n in sorted({1, 2, 3, 4, n_safe, 40}):
    print(f"tracked chain change, N = {n}: {results[n]:.4f} C/m^2")
print(f"largest Berry-current difference = {curve_error:.1e} C/m^2")
print(f"largest final error in noisy trials = {worst:.4f} C/m^2")
print("PASS")
```

Printed output:

```
cell edge a = 4.0 angstrom
quantum e/a^2 = 1.0014 C/m^2
half quantum = 0.5007 C/m^2
paired-electron quantum 2e/a^2 = 2.0027 C/m^2
rough BaTiO3 polarization (input) = 0.26 C/m^2
ratio to e/a^2 = 0.260
ratio to half quantum = 0.519
full reversal = 0.52 C/m^2
reversal folded modulo e/a^2 = -0.4814 C/m^2
reversal folded modulo 2e/a^2 = 0.5200 C/m^2
P_z minus first value, charges +2 +4 -2: [-4, -2, 0] e/a^2
P_z minus first value, charges +1 +5 -2: [-4, -1, 0, 1] e/a^2
common divisors of these differences = 2 and 1
chosen effective charge Z* = 8.0
displacement step limit = 0.2500 angstrom
displacement for rough P = 0.1298 angstrom
chosen error bound eps = 0.02 C/m^2
allowed true step with eps = 0.4607 C/m^2
chosen max/mean rate s = 2.0
bound on N, centre to polar = 1.129
safe steps, centre to polar = 2
bound on N, reversal = 2.258
safe steps, reversal = 3
chain mean hopping = 1.0 eV
chain hopping alternation amplitude = 0.6 eV
chain site-energy amplitude = 0.6 eV
chain smallest gap on path = 1.200 eV
chain true change from current = -0.7510 C/m^2
chain true change / quantum = -0.7500
chain change at lam = 0.5 = -0.1497 C/m^2
chain change from lam 0.5 to 1 = -0.6013 C/m^2
chain largest rate L = 2.7281 C/m^2 per unit lam
chain max/mean rate = 3.632
chain largest safe lam step, eps = 0: 0.1835
steps from mean rate = 2
steps from maximum rate = 6
steps from maximum rate with eps = 6
tracked chain change, N = 1: 0.2503 C/m^2
tracked chain change, N = 2: 0.2503 C/m^2
tracked chain change, N = 3: -0.7510 C/m^2
tracked chain change, N = 4: -0.7510 C/m^2
tracked chain change, N = 6: -0.7510 C/m^2
tracked chain change, N = 40: -0.7510 C/m^2
largest Berry-current difference = 2.9e-06 C/m^2
largest final error in noisy trials = 0.0400 C/m^2
PASS
```
